# Self-energy of a Gaussian charge in a uniaxial dielectric

## Problem

A charge \(q=ze\) is spread over the rigid spherical density
\[
\rho(\mathbf r)=\frac{q}{(2\pi\sigma^2)^{3/2}}\,e^{-r^2/2\sigma^2}
\]
in an infinite, uniform, linear medium. The relative permittivity is the tensor \(\boldsymbol\varepsilon=\mathrm{diag}(\varepsilon_\perp,\varepsilon_\perp,\varepsilon_\parallel)\), with \(\varepsilon_\parallel>\varepsilon_\perp>0\). SI formulas are used.

(a) Reduce the self-energy \(U=\tfrac12\int\rho\,\phi\,d^3r\) to an average over directions, and evaluate it.

(b) Can \(\boldsymbol\varepsilon\) be replaced by the mean of its three principal values?

(c) Evaluate \(U\) for a doubly charged defect in rutile TiO\(_2\), with \(\varepsilon_\perp=90\), \(\varepsilon_\parallel=170\) and \(\sigma=0.2\) nm.

When a charged defect in a periodic cell is modelled by a Gaussian charge, this energy is the isolated-charge term of the electrostatic correction. It belongs to a continuum model and is not a defect formation energy.

## Hints

1. In Fourier space, Gauss's law is an algebraic equation even when the medium is anisotropic.
2. The density depends on the length of \(\mathbf k\) and the permittivity factor on its direction. What does the volume element do to the remaining powers of \(k\)?
3. For a convex function, the average of the function is at least the function of the average. The function \(1/y\) is convex for \(y>0\).

## Solution

### (a) From Gauss's law to the angular average

Define \(\rho(\mathbf k)=\int\rho(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}d^3r\). The Gaussian is a product of three one-dimensional factors. Completing the square in each gives
\[
\int\frac{dx}{\sqrt{2\pi}\,\sigma}\,e^{-x^2/2\sigma^2-ik_xx}=e^{-\sigma^2k_x^2/2},
\qquad\text{so}\qquad \rho(\mathbf k)=q\,e^{-\sigma^2k^2/2}.
\]

Gauss's law is \(\nabla\cdot\mathbf D=\rho\), with \(\mathbf D=-\varepsilon_0\boldsymbol\varepsilon\nabla\phi\). Each gradient becomes \(i\mathbf k\), and the two factors of \(i\) cancel the minus sign:
\[
\varepsilon_0\,(\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k)\,\phi(\mathbf k)=\rho(\mathbf k).
\]

Parseval's theorem turns the energy into
\[
U=\frac12\int\frac{d^3k}{(2\pi)^3}\,\rho(\mathbf k)^*\phi(\mathbf k)
=\frac{q^2}{2\varepsilon_0}\int\frac{d^3k}{(2\pi)^3}\,
\frac{e^{-\sigma^2k^2}}{\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k}.
\]

Write \(\mathbf k=k\mathbf n\), with \(\mathbf n\) a unit vector. The denominator is \(k^2\,\mathbf n\cdot\boldsymbol\varepsilon\cdot\mathbf n\), and its \(k^2\) cancels the one in \(d^3k=k^2\,dk\,d\Omega_n\). The integral separates:
\[
U=\frac{q^2}{2\varepsilon_0(2\pi)^3}
\underbrace{\int_0^\infty e^{-\sigma^2k^2}dk}_{\sqrt\pi/(2\sigma)}\;
\underbrace{\int\frac{d\Omega_n}{\mathbf n\cdot\boldsymbol\varepsilon\cdot\mathbf n}}_{4\pi A},
\qquad
A=\left\langle\frac1{\mathbf n\cdot\boldsymbol\varepsilon\cdot\mathbf n}\right\rangle .
\]
The factors combine as \(4\pi\sqrt\pi/(2\cdot8\pi^3\cdot2)=1/(8\pi^{3/2})\), so
\[
U=\frac{q^2A}{8\pi^{3/2}\varepsilon_0\,\sigma}.
\]
The separation rests on the spherical shape of the charge. For an elongated Gaussian the exponent would depend on direction, and \(A\) would acquire a weight.

For the average, let \(\mu=\cos\theta\) be measured from the axis. Then \(\mathbf n\cdot\boldsymbol\varepsilon\cdot\mathbf n=\varepsilon_\perp(1-\mu^2)+\varepsilon_\parallel\mu^2\). The azimuth integrates to \(2\pi\), and the integrand is even in \(\mu\):
\[
A=\int_0^1\frac{d\mu}{\varepsilon_\perp+(\varepsilon_\parallel-\varepsilon_\perp)\mu^2}
=\frac1{\varepsilon_\perp}\int_0^1\frac{d\mu}{1+s^2\mu^2},
\qquad s=\sqrt{\frac{\varepsilon_\parallel-\varepsilon_\perp}{\varepsilon_\perp}} .
\]
With \(t=s\mu\), the integral is \(\frac1s\int_0^s dt/(1+t^2)=\arctan(s)/s\). Since \(\varepsilon_\perp s=\sqrt{\varepsilon_\perp(\varepsilon_\parallel-\varepsilon_\perp)}\),
\[
A=\frac{\arctan\sqrt{(\varepsilon_\parallel-\varepsilon_\perp)/\varepsilon_\perp}}
{\sqrt{\varepsilon_\perp(\varepsilon_\parallel-\varepsilon_\perp)}} .
\]

**Limits.** As \(s\to0\), \(\arctan(s)/s\to1\) and \(A\to1/\varepsilon_\perp\), the isotropic value. For \(\varepsilon_\parallel\gg\varepsilon_\perp\), the arctangent tends to \(\pi/2\) and \(A\to\pi/(2\sqrt{\varepsilon_\perp\varepsilon_\parallel})\). The energy then falls as \(\varepsilon_\parallel^{-1/2}\), more slowly than \(1/\varepsilon_\parallel\), because in the belt \(|\mu|\le1/s\) the factor \(\mathbf n\cdot\boldsymbol\varepsilon\cdot\mathbf n\) stays between \(\varepsilon_\perp\) and \(2\varepsilon_\perp\). This belt has width \(1/s\propto\varepsilon_\parallel^{-1/2}\) and supplies half of \(A\) in the limit. If instead \(\varepsilon_\parallel<\varepsilon_\perp\), the integrand is \(1/(1-\kappa^2\mu^2)\) with \(\kappa^2=(\varepsilon_\perp-\varepsilon_\parallel)/\varepsilon_\perp\), and \(A=\mathrm{artanh}(\kappa)/(\varepsilon_\perp\kappa)\).

**A second route, in real space.** Set \(x_i=\sqrt{\varepsilon_i}\,x_i'\). For a point charge, Gauss's law becomes an ordinary Poisson equation in \(\mathbf r'\), with source \(q\,\delta(\mathbf r')/\sqrt{\det\boldsymbol\varepsilon}\). Hence
\[
\phi_{\rm pt}(\mathbf r)=\frac{q}{4\pi\varepsilon_0\sqrt{\det\boldsymbol\varepsilon}\,\sqrt{\mathbf r\cdot\boldsymbol\varepsilon^{-1}\cdot\mathbf r}} .
\]
The self-energy is \(q/2\) times the average of \(\phi_{\rm pt}\) over the separation of two points drawn independently from the normalized Gaussian. Variances add, so this separation is Gaussian with variance \(2\sigma^2\) along each axis. For the data of part (c), numerical integration gives 0.072379 eV, which is to be compared with the arctangent formula below.

### (b) Averaging the permittivity

Since \(\langle n_i^2\rangle=1/3\), the mean of \(\mathbf n\cdot\boldsymbol\varepsilon\cdot\mathbf n\) is \((2\varepsilon_\perp+\varepsilon_\parallel)/3\). Convexity of \(1/y\) then gives a lower bound on \(A\). For an upper bound, regard the \(n_i^2\), which sum to one, as weights: \(1/\sum_in_i^2\varepsilon_i\le\sum_in_i^2/\varepsilon_i\). Averaging over directions gives
\[
\frac{3}{2\varepsilon_\perp+\varepsilon_\parallel}\;\le\;A\;\le\;\frac13\left(\frac2{\varepsilon_\perp}+\frac1{\varepsilon_\parallel}\right).
\]
The arithmetic mean of the permittivities therefore underestimates \(U\), and their harmonic mean overestimates it.

For weak anisotropy, put \(x=s^2\). The exact result is \(\varepsilon_\perp A=1-x/3+x^2/5-\dots\), while the arithmetic mean gives \(1/(1+x/3)=1-x/3+x^2/9-\dots\). They agree to first order and differ by \(4x^2/45\) at second. The replacement is thus good for small \(x\), but it is not an identity.

### (c) Numbers for rutile

The argument of the arctangent is \(s=\sqrt{80/90}=0.9428\), and \(\arctan s=0.7560\). Therefore
\[
A=\frac{0.7560}{\sqrt{90\times80}}=0.00891,\qquad \frac1A=112.2 .
\]
With \(e^2/(4\pi\varepsilon_0)=1.440\) eV nm, the prefactor is the self-energy in vacuum:
\[
\frac{q^2}{8\pi^{3/2}\varepsilon_0\sigma}
=\frac{z^2}{2\sqrt\pi\,\sigma}\,\frac{e^2}{4\pi\varepsilon_0}
=\frac{4\times1.440\ \text{eV nm}}{2\sqrt\pi\times0.2\ \text{nm}}=8.124\ \text{eV}.
\]
Hence \(U=8.124\times0.00891=0.0724\) eV, or \(1.16\times10^{-20}\) J. The unrounded value, 0.072379 eV, agrees with the real-space integral to all digits given.

The arithmetic mean, 116.7, gives an energy 3.8 % below this \(U\). The harmonic mean, 106.7, gives one 5.2 % above it.

### The model beside the material

Rutile has been studied as a capacitor dielectric for memory chips, and an oxygen vacancy can carry the charge \(+2e\). The permittivities are rough room-temperature values for the crystal. The width is a choice, and \(U\propto1/\sigma\).

Of the assumptions examined here, and with the rough values chosen, the one that fails most severely is static, uniform screening down to the scale of \(\sigma\). If the lattice is unpolarized at first and its ions stay clamped while the whole charge is introduced, only the electronic permittivities act. With rough values of 6.8 and 8.4, \(U\) becomes 1.11 eV. Variation 2 estimates the effect of weaker screening at short wavelengths when the ions do relax.

With the coefficients assumed below, two other effects are smaller. If both permittivities fall by a rough 0.1 % per kelvin, 60 K of heating multiplies them by 0.94 and raises \(U\) by about 6 %.

Nonlinearity can be estimated in an isotropic medium of permittivity \(\varepsilon=1/A\), where Gauss's law fixes \(D(r)\) from the enclosed charge alone. The peak values are \(D=13.6\) µC/cm² and, in the linear medium, \(E=D/(\varepsilon_0\varepsilon)=1.37\) MV/cm. Take \(E=D/(\varepsilon_0\varepsilon)+\beta D^3\). The energy density \(\int E\,dD\) then gains \(\beta D^4/4\) on top of \(D^2/(2\varepsilon_0\varepsilon)\). With \(\beta=10^{10}\) J m⁵ C⁻⁴, a rough order of magnitude for high-permittivity oxides and not a value specific to rutile, the integrated energy, which is the work of charging, rises by about 3 %. In a nonlinear medium this work is no longer \(\tfrac12\int\rho\phi\,d^3r=\tfrac12\int ED\,d^3r\), which gains \(\beta D^4/2\) and rises twice as much. Both rises are proportional to \(\beta\), so a tenfold larger \(\beta\) would make the effect large. With the true tensor the peaks depend on direction: \(D\) reaches about 18 µC/cm² along the axis, and \(E\) about 1.46 MV/cm across it.

## Variation 1: the same charge in a periodic cell

*Find the energy per cell of volume \(\Omega\), with a uniform neutralizing background, and its difference from \(U\).*

The Fourier coefficients of the density are \(\rho_{\mathbf G}=q\,e^{-\sigma^2G^2/2}/\Omega\). The background removes \(\mathbf G=0\), and the mean potential is set to zero. The energy \(\frac\Omega2\sum\rho_{\mathbf G}^*\phi_{\mathbf G}\) is then
\[
E_{\rm per}=\frac{q^2}{2\varepsilon_0\Omega}\sum_{\mathbf G\ne0}\frac{e^{-\sigma^2G^2}}{\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G}.
\]
For a cell of \(1.38\times1.38\times1.50\) nm³, \(E_{\rm per}=0.0258\) eV. The electrostatic correction is \(C=U-E_{\rm per}=0.0466\) eV. A full correction also needs a potential alignment, which is not computed here.

Halving \(\sigma\) in the same cell doubles \(U\) to 0.1448 eV but moves \(C\) only to 0.0498 eV. The isotropic case shows why. Differentiating the sum with respect to \(\sigma^2\) cancels the \(G^2\) in its denominator \(\varepsilon G^2\) and leaves \(-\varepsilon^{-1}\sum_{\mathbf G\ne0}e^{-\sigma^2G^2}\). When \(\sigma\) is much smaller than the cell, the full sum, divided by \(\Omega\), equals the corresponding integral in \(dU/d\sigma^2\) up to exponentially small terms. What remains is the missing \(\mathbf G=0\) term:
\[
\frac{dC}{d(\sigma^2)}\simeq-\frac{q^2}{2\varepsilon_0\varepsilon\,\Omega}.
\]
With \(\varepsilon=1/A\), an isotropic medium would have \(C\) rise by 0.0034 eV on halving \(\sigma\). The anisotropic sums give 0.0032 eV. The closeness belongs to this nearly cubic cell. In an anisotropic medium the derivative leaves \(G^2/(\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G)\), which depends on direction, so the change still scales as \(1/\Omega\) at fixed shape but its coefficient depends on the shape. For a cell of \(1.38\times1.38\times4.14\) nm³ the change is 0.0020 eV against 0.0012 eV from the formula, and for \(4.14\times4.14\times1.38\) nm³ it is \(-0.0009\) eV against \(+0.0004\) eV.

The periodic energy also tests the arctangent formula. The cell edges were multiplied by 2.5, 4, 5.5 and 7, and the four energies fitted by a constant plus inverse first, third and fifth powers of the scale. The constant, the energy for an infinite cell, is 0.072379 eV, equal to \(U\) to the digits given.

## Variation 2: weaker screening at short wavelengths

*Let the inverse screening pass from its static to its electronic value as \(k\) grows. How do \(U\) and \(C\) change?*

As an estimate, not a computed response, add to \(1/(\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k)\) the term
\[
\left[\frac1{\mathbf k\cdot\boldsymbol\varepsilon_\infty\cdot\mathbf k}-\frac1{\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k}\right]\left(1-e^{-\lambda^2k^2}\right),
\]
where \(\boldsymbol\varepsilon_\infty\) is the electronic tensor. Take \(\lambda=a/\pi=0.146\) nm, with the rough lattice constant \(a=0.46\) nm. The radial integral is now a difference of two Gaussian integrals, with widths \(\sigma\) and \(\sqrt{\sigma^2+\lambda^2}\), so
\[
\Delta U=(U_\infty-U)\left(1-\frac{\sigma}{\sqrt{\sigma^2+\lambda^2}}\right)
=(1.112-0.072)\times0.193\ \text{eV}=0.20\ \text{eV}.
\]
Here \(U_\infty\) is the clamped-ion energy. With this choice of \(\lambda\), the shift is nearly three times \(U\) itself, so within this model the static value is not a reliable estimate of the energy of so compact a charge. The size depends on \(\lambda\): half this \(\lambda\) gives a shift of 0.063 eV, a little below \(U\).

The correction changes less, by 0.035 eV, because most of the shift appears in \(E_{\rm per}\) too. By the derivative in Variation 1, the remainder is approximately \(q^2\lambda^2(A_\infty-A)/(2\varepsilon_0\Omega)\), where \(A_\infty\) is the angular average for \(\boldsymbol\varepsilon_\infty\). This gives 0.0348 eV for the present, nearly cubic cell. As in Variation 1 the coefficient depends on cell shape: for \(4.14\times4.14\times1.38\) nm³ the remainder is 0.0017 eV against 0.0042 eV from the formula. At fixed shape it should fall as the inverse volume. Doubling all cell edges reduces it to 0.0044 eV, a factor of 7.99.

In the smaller cell, however, 0.035 eV is three quarters of the correction. The fraction grows roughly as \(\lambda^2\): it is about one third for \(\lambda=c/\pi\) with \(c=0.30\) nm, and one fifth for \(\lambda=a/2\pi\). The weaker short-range screening also shifts the potential far from the charge, which a potential alignment would detect. The charge times that shift is 0.069 eV at the cell corner, about twice the remainder, and it varies over the cell boundary, so alignment does not simply remove the term. Within this estimate, static macroscopic constants alone do not fix the correction in so small a cell, and a larger cell or an explicit treatment of the short-range response is needed. The values used here are collected in the numerical output below.

## Table of computed values

```
charge number: 2
Gaussian width sigma: 0.20 nm
static permittivity perp, axial: 90, 170
electronic perp, axial: 6.8, 8.4
lattice constants a, c: 0.46, 0.30 nm
cell edges: 1.38, 1.38, 1.50 nm
e^2/(4 pi eps0): 1.439965 eV nm
arctangent argument: 0.94281
arctangent: 0.75597 rad
angular average A: 0.0089092
effective permittivity 1/A: 112.244
self-energy in vacuum: 8.1241 eV
self-energy U: 0.072379 eV
self-energy U: 1.1596e-20 J
U by real-space integral: 0.072379 eV
U by cell extrapolation: 0.072379 eV
arithmetic-mean permittivity: 116.667
its error in U: -3.79 %
harmonic-mean permittivity: 106.744
its error in U: 5.15 %
periodic energy: 0.025756 eV
correction U - periodic: 0.046623 eV
half width, self-energy: 0.144759 eV
half width, correction: 0.049777 eV
clamped ions, self-energy: 1.1124 eV
short-wave crossover length: 0.1464 nm
short-wave rise of U: 0.2008 eV
short-wave rise of correction: 0.0350 eV
same, doubled cell edges: 0.00439 eV
ratio of the last two: 7.990
nonlinear coefficient beta: 1e+10 J m^5 C^-4
peak displacement: 13.64 uC/cm2
peak field, linear medium: 1.373 MV/cm
nonlinear rise of U: 2.83 %
permittivity slope: -0.1 %/K
heating: 60 K
thermal rise of U: 6.38 %
```
